# Scalar DKH2 by Hess's matrix scheme, with error analysis

## 1. Definitions and conventions

Hartree atomic units are used, with $c=137.0359992$. The electron rest energy is subtracted, nuclei are points, and $V$ is their attraction for one electron. The real basis functions $\chi_\mu$ are linearly independent. Four matrices are needed:

$$S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle,\quad T_{\mu\nu}=\langle\chi_\mu|\tfrac12p^2|\chi_\nu\rangle,\quad V_{\mu\nu}=\langle\chi_\mu|V|\chi_\nu\rangle,\quad W_{\mu\nu}=\langle\nabla\chi_\mu|V|\nabla\chi_\nu\rangle .$$

The last one comes from the small component of the Dirac spinor. With $\sigma_i\sigma_j=\delta_{ij}+i\sum_k\epsilon_{ijk}\sigma_k$,

$$\boldsymbol\sigma\!\cdot\!\mathbf p\,V\,\boldsymbol\sigma\!\cdot\!\mathbf p=\mathbf p\cdot V\mathbf p+\boldsymbol\sigma\cdot(\nabla V\times\mathbf p).$$

In the second term $\mathbf p$ has acted on $V$, giving $-i\nabla V$; the part where both momenta act on the function vanishes because $\mathbf p\times\mathbf p=0$. The scalar scheme drops this spin-orbit term and keeps $\mathbf p\cdot V\mathbf p$, whose matrix is $W$. In a central field the dropped term is $(V'/r)\,\boldsymbol\sigma\cdot\mathbf L$, which gives zero on an s function. For s states the scalar scheme can therefore be compared with the full Dirac equation.

The aim is a matrix $h$ that replaces $T+V$ and reproduces the positive-energy part of the spin-free Dirac problem through second order in $V$.

## 2. Orthogonalization and the kinetic matrix

Diagonalize the overlap, $S=UsU^T$, and set $X=Us^{-1/2}$. Then $X^TSX=s^{-1/2}U^T(UsU^T)Us^{-1/2}=1$. Next diagonalize

$$X^TTX=QtQ^T,\qquad B=XQ .$$

Since $Q$ is orthogonal, $B^TSB=1$ and $B^TTB=t$. The functions $\psi_i=\sum_\mu\chi_\mu B_{\mu i}$ are orthonormal and satisfy $\langle\psi_i|p^2|\psi_j\rangle=p_i^2\delta_{ij}$, with $p_i=\sqrt{2t_i}>0$.

They are not true momentum eigenfunctions; they diagonalize $p^2$ within the basis. To see what this does to the Dirac problem, take as small-component functions

$$\varphi_i=\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi_i/p_i .$$

Because $(\boldsymbol\sigma\!\cdot\!\mathbf p)^2=p^2$, their overlap is $\langle\psi_i|p^2|\psi_j\rangle/(p_ip_j)=\delta_{ij}$. Their coupling to the large component is $c\langle\psi_i|\boldsymbol\sigma\!\cdot\!\mathbf p|\varphi_j\rangle=c\,p_i^2\delta_{ij}/p_j=cp_i\delta_{ij}$. The spin-free Dirac matrix is therefore

$$H=\begin{pmatrix}v&cp\\cp&y-2c^2\end{pmatrix},\qquad v=B^TVB,\qquad y_{ij}=\frac{(B^TWB)_{ij}}{p_ip_j}, \tag{1}$$

with $p$ diagonal. Here $y$ is the potential between normalized small functions. The approximation of a finite basis has now been made in full: products of operators become products of these matrices, so the identity is resolved by the $\psi_i$ in the large space and by the $\varphi_i$ in the small space. What follows is a decoupling of (1).

## 3. The diagonal functions $E$, $A$ and $R$

Without potential, (1) splits into $2\times2$ blocks, one for each $i$:

$$\begin{pmatrix}0&cp\\cp&-2c^2\end{pmatrix}=-c^2+\begin{pmatrix}c^2&cp\\cp&-c^2\end{pmatrix}.$$

The last matrix squares to $c^4+c^2p^2$, so its eigenvalues are $\pm E$ with $E=\sqrt{p^2c^2+c^4}$. Write the upper eigenvector as $A(1,R)$. The first row requires $c^2+cpR=E$. Since $(E-c^2)(E+c^2)=c^2p^2$,

$$R=\frac{E-c^2}{cp}=\frac{cp}{E+c^2}.$$

The product of the two forms gives $R^2=(E-c^2)/(E+c^2)$. Hence $1+R^2=2E/(E+c^2)$, and normalization gives

$$A=\sqrt{\frac{E+c^2}{2E}} .$$

The lower eigenvector is $A(-R,1)$. The free positive energy is evaluated as

$$E-c^2=\frac{c^2p^2}{E+c^2}.$$

The right side avoids subtracting two nearly equal numbers when $p\ll c$.

For $p\ll c$ one finds $A\approx1-p^2/8c^2$, $R\approx p/2c$ and $E-c^2\approx p^2/2-p^4/8c^2$. For $p\gg c$, $R\to1$, $A\to1/\sqrt2$ and $E\approx cp$: the kinetic energy grows linearly, not quadratically.

## 4. Assembly of DKH2

Take the potential part of (1), with blocks $v$ and $y$, between the free spinors. Between two upper spinors it is

$$M^+_{ij}=A_i\,(v_{ij}+R_iy_{ij}R_j)\,A_j .$$

Between the upper spinor $A_i(1,R_i)$ and the lower spinor $A_j(-R_j,1)$ it is

$$O_{ij}=A_i\,(R_iy_{ij}-v_{ij}R_j)\,A_j ,$$

and between two lower spinors $M^-_{ij}=A_i(R_iv_{ij}R_j+y_{ij})A_j$. In this representation $H=H_0+\mathcal M+\mathcal O$. Here $H_0$ has the diagonal entries $E_i-c^2$ and $-E_i-c^2$, $\mathcal M$ contains $M^\pm$, and $\mathcal O$ contains $O$ and $O^T$. Keeping $E-c^2+M^+$ alone is DKH1.

To remove $O$ to first order, transform with an antisymmetric generator:

$$e^{G}He^{-G}=H+[G,H]+\tfrac12[G,[G,H]]+\dots,\qquad G=\begin{pmatrix}0&D\\-D^T&0\end{pmatrix}.$$

The upper right block of $[G,H_0]$ is $D_{ij}(-E_j-c^2)-(E_i-c^2)D_{ij}=-(E_i+E_j)D_{ij}$. It cancels $O$ if

$$D_{ij}=\frac{O_{ij}}{E_i+E_j}.$$

Then $[G,H_0]=-\mathcal O$. The second-order terms are

$$[G,\mathcal M]+[G,\mathcal O]+\tfrac12[G,[G,H_0]]=[G,\mathcal M]+\tfrac12[G,\mathcal O].$$

The first is off-diagonal in the blocks. Removing it needs a further generator $G_2$ of second order, which changes the energies in fourth order. The upper block of $G\mathcal O$ is $DO^T$ and that of $\mathcal OG$ is $-OD^T$, so

$$\boxed{\,h_p=\frac{c^2p^2}{E+c^2}+M^++\tfrac12\left(DO^T+OD^T\right)\,} \tag{2}$$

The diagonal elements of the last term are $\sum_kO_{ik}^2/(E_i+E_k)\ge0$: in second order, each free positive-energy level is pushed up by the negative-energy states it couples to. Non-negative diagonal elements do not make the matrix positive semidefinite, so the sign of the shift of a bound level does not follow from this alone.

In the limit $p\ll c$, $O$ is of order $1/c$ and $D$ of order $1/c^3$, so the second-order term is of order $1/c^4$. The corrections of order $1/c^2$ are contained in DKH1: $-p^4/8c^2$ in the kinetic energy and $-(p^2v+vp^2)/8c^2+B^TWB/4c^2$ in the potential. As $c\to\infty$, $h_p\to t+v$.

## 5. Back-transformation and algorithm

A matrix $h$ in the original basis becomes $h_p=B^ThB$, so $h=(B^{-1})^Th_pB^{-1}$. From $B^TSB=1$ follows $B^{-1}=B^TS$, and

$$h=(SB)\,h_p\,(SB)^T. \tag{3}$$

The factors $S$ are needed because $B$ is not orthogonal. The procedure is:

1. Diagonalize $S$; form $X$.
2. Diagonalize $X^TTX$; form $B$ and $p_i$.
3. Evaluate $E_i$, $A_i$, $R_i$.
4. Form $v$ and $y$.
5. Form $M^+$, $O$, $D$ and assemble (2).
6. Apply (3), then solve $hx=\varepsilon Sx$ or pass $h$ to a mean-field program in place of $T+V$.

Steps 3 to 5 work element by element, apart from the basis changes and the product $DO^T$. The cost is that of two diagonalizations and a few matrix products, cubic in the basis size.

If the basis functions are mixed by an invertible matrix $N$, then $S,T,V,W$ become $N^TSN$ and so on, and $B$ becomes $N^{-1}B$. Hence $SB$ becomes $N^TSB$ and $h$ becomes $N^ThN$, as a one-electron matrix should. Rotations among functions with equal $p_i$ do no harm, since $E$, $A$ and $R$ are constant there. A random change of basis tests this; the relative deviation is about $10^{-14}$.

Rounding errors are amplified by a nearly singular overlap. An error $\delta T$ in the kinetic matrix enters step 2 as $X^T\delta T\,X$, whose norm can reach $\|\delta T\|/s_{\min}$. Very steep functions, which make $\|T\|$ large, and near linear dependence, which makes $s_{\min}$ small, both raise this bound.

## 6. Truncation error

In third order the expansion contains $\tfrac12[G,[G,\mathcal M]]$ and a multiple of $[G,[G,\mathcal O]]$. The latter is off-diagonal in the blocks. The upper right block of $[G,\mathcal M]$ is $K=DM^--M^+D$ and its lower left block is $K^T$. The upper block of the double commutator is therefore $DK^T+KD^T$, and the leading term missing from (2) is

$$\Delta_3=\tfrac12(DK^T+KD^T)=DM^-D^T-\tfrac12\left(DD^TM^++M^+DD^T\right). \tag{4}$$

Its norm obeys $\|\Delta_3\|\le\|D\|^2(\|M^-\|+\|M^+\|)$. It has no fixed sign. The expansion is useful when $\|D\|$ is small, so the coupling $O_{ij}$ must be small compared with the gap $E_i+E_j>2c^2$; a strong potential in a basis with steep functions is the unfavourable case.

Exact decouplings can still differ by a rotation within the positive-energy block. For instance, $e^{G_2}e^{G}$ and $e^{G+G_2}$ differ first by $\tfrac12[G_2,G]$, which is of third order. This does not disturb the comparison through second order. It does mean that a third-order matrix error measured against a differently rotated exact decoupling contains a rotation term besides $\Delta_3$; that term drops out of the eigenvalues in third order.

The order is tested on a two-centre HBr basis of s and p primitives. The Dirac matrix is diagonalized, its positive-energy block is mapped to the representation of $h$, and whole matrices are compared. When the potential factor is halved from 0.04 to 0.02, the error norm of DKH1 falls from $2.534\times10^{-2}$ to $6.334\times10^{-3}\,E_h$, a factor 4.00. That of DKH2 falls from $1.232\times10^{-5}$ to $1.540\times10^{-6}\,E_h$, a factor 8.00. The errors are of second and third order.

## 7. One Gaussian, by hand

Take $\mathrm{Sn}^{49+}$, $Z=50$, with one s Gaussian of exponent $700\ \mathrm{bohr}^{-2}$. Then $S=1$, and the other matrices are the numbers

$$T=1050.0000\,E_h,\qquad V=-2111.0041\,E_h,\qquad W=-2955405.77\ \text{a.u.}$$

So $p=\sqrt{2100}=45.82576$ and $y=W/2100=-1407.3361\,E_h$. With $c^2=18778.8651$, $E=19801.0452\,E_h$, and

$$A=0.987010,\qquad R=0.162773,\qquad E-c^2=1022.1801\,E_h .$$

The assembly gives

$$M^+=A^2(V+R^2y)=0.97419\,(-2111.004-37.287)=-2092.84\,E_h,$$
$$O=A^2R\,(y-V)=0.15857\times703.668=111.58\,E_h,$$
$$\frac{O^2}{2E}=\frac{12450.5}{39602.1}=0.3144\,E_h .$$

DKH1 is $1022.1801-2092.8416=-1070.6615\,E_h$, and DKH2 is $-1070.3471\,E_h$. The $2\times2$ Dirac matrix has the upper eigenvalue $-1070.3417\,E_h$, higher by $0.0054\,E_h$.

Equation (4) accounts for nearly all of this remainder. Here $M^-=A^2(R^2V+y)=0.97419\,(-55.93-1407.34)=-1425.5\,E_h$ and $D=O/2E=2.818\times10^{-3}$, so

$$\Delta_3=D^2(M^--M^+)=7.94\times10^{-6}\times667.3=0.0053\,E_h .$$

This example shows the arithmetic, not the typical size of the second-order term, because the Gaussian has a single negative-energy partner.

## 8. The same ion in a larger basis

Now use 20 s functions with exponents $10\times2.5^k\ \mathrm{bohr}^{-2}$, $k=0,\dots,19$. The kinetic eigenfunctions span both regimes of Section 3:

| function | $p$ (a.u.) | $A$ | $R$ |
|---|---|---|---|
| 1 | 4.865 | 0.99984 | 0.01775 |
| 11 | 776.4 | 0.76610 | 0.83895 |
| 20 | 50771 | 0.70806 | 0.99730 |

The 1s energies are:

| method | energy ($E_h$) |
|---|---|
| nonrelativistic matrix | $-1249.998$ |
| DKH1 | $-1311.307$ |
| DKH2 | $-1293.970$ |
| Dirac matrix (1) | $-1294.624$ |
| Dirac, analytic | $-1294.626$ |

The DKH2 value corresponds to $-35211$ eV. The basis error of the Dirac matrix is $0.002\,E_h$, so the DKH2 deviation of $0.654\,E_h$ is a decoupling error. The relativistic shift within the basis is $-1294.624+1249.998=-44.626\,E_h$. DKH1 overshoots it by $16.683\,E_h$, or 37%; DKH2 misses 1.5% of it. The DKH2 energy now lies above the Dirac energy, whereas with one Gaussian it lay below, as the indefinite sign of (4) allows.

**Contraction.** Let the columns of $C$ define contracted functions. The safe order is to compute $h$ in the primitive basis and then form $C^ThC$. If $S,T,V,W$ are contracted first, the square roots act on $C^TTC$, and in general $f(C^TTC)\ne C^Tf(T)C$, even in an orthonormal basis. The identity is also resolved in the small contracted space.

The effect is tested with the three lowest DKH2 eigenvectors as contracted functions. Transforming first returns $-1293.970\,E_h$, as it must, because the 1s eigenvector is in the set. Contracting first gives $-1390.285\,E_h$. This error of $-96.3\,E_h$ is more than twice the relativistic shift. The decoupling is not at fault: the Dirac matrix (1) built from the same three functions already gives $-1391.485\,E_h$. The error lies in which functions the restricted Dirac problem keeps, not in their number alone. The DKH2 eigenvectors are not the Dirac large components, and the small functions $\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi_i/p_i$ built from them do not contain the true small component. Ten DKH2 eigenvectors with such partners still give $-1361.04\,E_h$. The three lowest Dirac large components with such partners give $-1313.10\,E_h$; with their own small components they return $-1294.624\,E_h$.

## 9. A many-electron application

For neutral Zn, $h$ replaces $T+V$ in restricted Hartree–Fock. The 99 uncontracted functions have 20 s exponents $0.04\times2.3^k$, 13 p exponents $0.10\times2.5^k$ and 8 d exponents $0.15\times2.6^k\ \mathrm{bohr}^{-2}$, with $k$ starting at zero. This level leaves out electron correlation, spin-orbit coupling and relativistic corrections to the electron repulsion. The repulsion is also not transformed along with the one-electron operator.

The total energy changes from $-1777.828$ to $-1794.195\,E_h$, a scalar shift of $-16.367\,E_h$. A spin-free X2C calculation, which decouples the one-electron Dirac matrix without expanding in $V$, gives $-1794.275\,E_h$ with the same untransformed repulsion. The difference of $0.080\,E_h$ is 0.5% of the shift. It measures the agreement of two approximate schemes, not the error against a four-component calculation.

The 4s orbital energy falls from $-0.2925$ to $-0.2985\,E_h$, while the 3d energy rises from $-0.7825$ to $-0.7614\,E_h$. A plausible reading is that contracted s and p shells screen the nucleus more strongly for the 3d electrons; this calculation does not isolate that effect.

The numerical check also compares $W$ with direct quadrature of its definition.

## Calculated quantities

```
speed of light c = 137.035999 a.u.
HBr: largest relative quadrature deviation of W = 2.4e-08
HBr, V scaled by 0.04: error norm DKH1 2.534e-02, DKH2 1.232e-05 Eh
HBr, V scaled by 0.02: error norm DKH1 6.334e-03, DKH2 1.540e-06 Eh
HBr: error order in V: DKH1 2.000, DKH2 3.000
HBr: relative deviation after change of basis = 1.2e-14
Sn49+, one Gaussian: Z = 50, exponent = 700.0 bohr^-2
  T = 1050.0000 Eh, V = -2111.0041 Eh, W = -2955405.77 a.u.
  p = 45.82576 a.u., E_p = 19801.0452 Eh, c^2 = 18778.8651 Eh
  A = 0.987010, R = 0.162773, y = -1407.3361 Eh
  kinetic E_p-c^2 = 1022.1801 Eh, even = -2092.8416 Eh
  odd = 111.5820 Eh, second-order term = 0.3144 Eh
  nonrelativistic T+V = -1061.0041 Eh
  DKH1 = -1070.6615, DKH2 = -1070.3471, 2x2 Dirac = -1070.3417 Eh
Sn49+, 20 s functions: exponents 10.0 * 2.5^k, k = 0..19
  largest exponent = 3.638e+08 bohr^-2
  function 1: p = 4.8652 a.u., A = 0.999843, R = 0.017746
  function 11: p = 776.3722 a.u., A = 0.766101, R = 0.838950
  function 20: p = 50771.4059 a.u., A = 0.708060, R = 0.997305
  1s nonrelativistic: matrix -1249.9982, analytic -1250.0000 Eh
  1s DKH1 = -1311.3067 Eh
  1s DKH2 = -1293.9697 Eh = -35210.7 eV
  1s Dirac: matrix -1294.6240, analytic -1294.6261 Eh
  error against Dirac matrix: DKH1 -16.6826, DKH2 0.6543 Eh
  3 contracted functions: transform first -1293.9697, contract first -1390.2846 Eh
Zn atom, RHF, 99 uncontracted functions
  s: 20 exponents 0.04 * 2.3^k bohr^-2
  p: 13 exponents 0.1 * 2.5^k bohr^-2
  d: 8 exponents 0.15 * 2.6^k bohr^-2
  total energy nonrelativistic = -1777.8277 Eh
  total energy scalar DKH2 = -1794.1949 Eh
  total energy spin-free X2C = -1794.2747 Eh
  scalar shift (DKH2) = -16.3672 Eh, DKH2 - X2C = 0.0798 Eh
  4s orbital energy: nonrel -0.29250, DKH2 -0.29853 Eh
  3d orbital energy: nonrel -0.78247, DKH2 -0.76135 Eh
```
